# Nitrogen-conserving simulation of oxynitride growth on an interface-fixed grid

## The decision that depends on the nitrogen balance

Suppose an oxynitride film is to be reoxidized, and the calculation must say how long. Reoxidation moves nitrogen away from the silicon interface, but it can also remove some of it, depending on the oxidizing species. If the computed nitrogen dose falls, part of the fall may be chemistry and part may be a defect of the moving grid. The calculation can guide the choice of duration only when the second part is known to be negligible. The method below conserves nitrogen at any grid spacing, so the moving grid neither creates nor destroys it. The nitrogen profile, and through it the computed removal, still carries a discretization error, which has to be judged separately.

## Model and stoichiometry

The film is one-dimensional. Depth \(z\) is measured from the silicon interface into the film, so the interface stays at \(z=0\) and the gas surface lies at \(z=L(t)\). The film contains dissolved oxidant \(X\), counted as O\(_2\), dissolved NO \(C\), and bound nitrogen \(B\), all as numbers per volume. Bound nitrogen does not diffuse. Three reactions are kept:

- growth: Si + O\(_2\) → SiO\(_2\);
- incorporation: 5Si + 4NO → 2SiO\(_2\) + Si\(_3\)N\(_4\);
- removal: Si\(_3\)N\(_4\) + 5O\(_2\) → 3SiO\(_2\) + 4NO.

The first two occur at the interface, at rates \(k_XX(0)\) and \(k_NC(0)\) per area. The third occurs in the film at the rate \(R=k_rXB\) per volume. One effective oxidant serves both growth and removal; atomic oxygen, which can also remove nitrogen, is not followed separately, so \(k_r\) is an effective constant.

Each incorporated nitrogen atom uses \(5/4\) silicon atoms. With a constant silicon density \(n_f\) in the film, the growth rate \(v=dL/dt\) obeys

\[
n_f v=k_XX(0)+\tfrac54 k_NC(0). \tag{1}
\]

If the crystal has silicon density \(n_{\rm Si}\), the silicon boundary recedes by \((n_f/n_{\rm Si})(L-L_0)\), where \(L_0\) is the initial thickness. Constant \(n_f\) is an approximation for small N/Si, since nitride and oxide differ in silicon density.

## Balances in the interface frame

New film forms at \(z=0\) and pushes the older film outward rigidly at speed \(v\). Dissolved molecules are carried along and also diffuse relative to the film. Hence

\[
\begin{aligned}
\partial_tB+\partial_z(vB)&=-R,\\
\partial_tC+\partial_z(vC-D_C\partial_zC)&=R,\\
\partial_tX+\partial_z(vX-D_X\partial_zX)&=-\tfrac54R.
\end{aligned} \tag{2}
\]

The factor \(5/4\) is the number of O\(_2\) molecules used per nitrogen atom removed.

Fluxes are positive outward. NO that reacts at the interface leaves the dissolved population and enters the bound one:

\[
(vC-D_C\partial_zC)_{0}=-k_NC(0),\qquad vB(0)=k_NC(0). \tag{3}
\]

For the oxidant the total flux at \(z=0\) is \(-k_XX(0)\). At the gas surface the dissolved concentrations are prescribed.

To see that (3) conserves nitrogen, differentiate the total content. The moving upper limit contributes a term, and (2) supplies the time derivatives, in which \(R\) cancels:

\[
\begin{aligned}
\frac{d}{dt}\int_0^L(B+C)\,dz
&=v(B+C)_L-\big[vB+vC-D_C\partial_zC\big]_0^L\\
&=D_C\,\partial_zC\big|_L+k_NC(0)-k_NC(0)\\
&=D_C\,\partial_zC\big|_L .
\end{aligned} \tag{4}
\]

The film and its surface move together, so nitrogen crosses the surface by diffusion alone. The result is positive when \(C\) rises toward the gas, which means uptake.

## Cells that stretch with the film

Divide the film into \(M\) equal cells with faces at \(z_i=\xi_iL\), \(\xi_i=i/M\), so that \(\Delta z=L/M\). The first face stays on the silicon and the last on the gas surface. A face moves at \(\xi_iv\), while the film moves at \(v\). Integrating the bound balance over the cell between faces \(i-1\) and \(i\) gives

\[
\begin{aligned}
\frac{d}{dt}\int_{z_{i-1}}^{z_i}B\,dz
&=\xi_ivB(z_i)-\xi_{i-1}vB(z_{i-1})\\
&\quad-vB(z_i)+vB(z_{i-1})-\int R\,dz\\
&=v(1-\xi_{i-1})B(z_{i-1})-v(1-\xi_i)B(z_i)-\int R\,dz .
\end{aligned} \tag{5}
\]

Film therefore crosses a face at the relative speed \(a_i=v(1-\xi_i)\). This speed is \(v\) at the interface and zero at the gas surface.

**Bound nitrogen.** During a step \(\Delta t\), a strip of width \(a_i\Delta t\) crosses face \(i\) from cell \(i\). Let the profile in that cell be linear, with total change \(s_i\) across the cell. The centre of the strip lies \((\Delta z-a_i\Delta t)/2\) beyond the cell centre, so the mean flux is

\[
F_i=a_i\left[B_i+\frac{s_i}{2}\left(1-\frac{a_i\Delta t}{\Delta z}\right)\right]. \tag{6}
\]

With \(l=B_i-B_{i-1}\) and \(r=B_{i+1}-B_i\), take \(s_i=2lr/(l+r)\) if \(lr>0\), and zero otherwise. The end cells use zero. The boundary fluxes are \(F_0=k_NC(0)\) and \(F_M=0\). Removal is taken at the new time:

\[
B_i^{n+1}=\frac{\Delta z^nB_i^n+\Delta t(F_{i-1}-F_i)}
{\Delta z^{n+1}(1+\Delta t\,k_rX_i^{n+1})}. \tag{7}
\]

The update keeps \(B\) non-negative if \(c=a_i\Delta t/\Delta z\le1\). The harmonic mean satisfies \(|s_i|\le2\min(|l|,|r|)\). For non-negative neighbours, a rising profile has \(l\le B_i\) and a falling one has \(|r|\le B_i\), so \(|s_i|\le2B_i\). The bracket in (6) is then at least \(B_i-(1-c)B_i\ge0\). The fraction of the cell content that leaves is at most \(c(2-c)=1-(1-c)^2\le1\).

A uniform film also stays uniform when nothing is removed and the entering film has the same composition. The flux difference is \(vB/M\), and the cell width grows by \(v\Delta t/M\), so numerator and denominator of (7) grow by the same factor.

**Dissolved species.** Diffusion across the film takes a time of order \(L^2/D\), far shorter than the growth time, so these species are advanced implicitly. The interior flux of NO is \(a_iC_i-D_C(C_{i+1}-C_i)/\Delta z\), evaluated at the new time. At the interface, the half-cell difference turns (3) into

\[
vC(0)-\frac{2D_C}{\Delta z}[C_1-C(0)]=-k_NC(0).
\]

Collecting the terms in \(C(0)\) gives

\[
C(0)=\frac{2D_C/\Delta z}{2D_C/\Delta z+k_N+v}\,C_1. \tag{8}
\]

The inflow from the gas is \(2D_C(C_g-C_M)/\Delta z\), where \(C_g\) is the prescribed surface value. The oxidant is treated in the same way. Each species needs one tridiagonal solution.

**One time step.**

1. Guess \(v\), \(C(0)\) and the new \(B\).
2. Set \(L^{n+1}=L^n+v\Delta t\) and solve for \(X\), with the removal sink.
3. Update \(B\) by (7).
4. Solve for \(C\), with the source \(k_rX_i^{n+1}B_i^{n+1}\) just used in (7).
5. Recompute \(v\) from (1), and repeat from 2 until \(n_fv\) and \(k_NC(0)\) each change by less than \(10^{-11}\) nm\(^{-2}\) s\(^{-1}\).

## What the ledgers establish

Summing over cells cancels every interior flux. Removal enters \(B\) and \(C\) with the same number. The remaining mismatch is that \(B\) received \(k_NC(0)\) from the previous iteration and \(C\) lost the latest value. Over 600 s this contributes at most \(600\times10^{-11}=6\times10^{-9}\) nm\(^{-2}\), apart from roundoff in the linear solutions. Moving the surface with the last \(v\), after the cell contents were computed with the previous one, adds at most the mean N/Si times this amount. Neither bound contains \(M\), which is why conservation does not require a fine grid.

Nitrogen alone does not check the factors \(5/4\). Oxygen does. Charge balance with valences 4, 2 and 3 gives the lattice oxygen density \(2n_f-\tfrac32B\). At the interface the lattice gains oxygen at the rate

\[
2\left[k_XX(0)+\tfrac54k_NC(0)\right]-\tfrac32k_NC(0)=2k_XX(0)+k_NC(0),
\]

which is what O\(_2\) and NO deliver. Removal of one nitrogen atom puts \(3/2\) oxygen atoms into the lattice and one into NO, and \(5/4\) O\(_2\) supplies these \(5/2\). The final errors in the numerical output are about \(2\times10^{-11}\) nm\(^{-2}\) in magnitude for both elements.

### The cost of a non-conservative update

Without removal, the bound balance can also be written at fixed \(\xi\) as \(\partial_tB+(v/L)(1-\xi)\partial_\xi B=0\). An upwind update of this form is

\[
B_i^{n+1}=B_i^n-\frac{\Delta t}{\Delta z^n}\bar a_i(B_i-B_{i-1}),\qquad
\bar a_i=v\left(1-\frac{i-\frac12}{M}\right),
\]

with \(B_0=k_NC(0)/v\) as inflow value. Summation by parts, using \(\bar a_i-\bar a_{i+1}=v/M\), gives

\[
\sum_{i=1}^M\bar a_i(B_i-B_{i-1})=v\bar B-vB_0+\frac{v}{2M}(B_0-B_M),
\]

where \(\bar B\) is the mean over cells. The new dose is \(\Delta z^{n+1}\sum B_i^{n+1}\), with \(\Delta z^{n+1}=\Delta z^n(1+v\Delta t/L)\). Stretching the old content adds \(v\Delta t\bar B\), which cancels the first term of the sum. What is left should be the supply \(vB_0\Delta t\). To leading order the false rate of change is

\[
\dot E=-\frac{v}{2M}(B_0-B_M)+\Delta t\,\frac{v^2}{L}(B_0-\bar B). \tag{9}
\]

The first term is a grid error and the second a time-step error. The first falls with the cell width and the second with the time step, so shortening the step on a given grid leaves the first in place. Both are zero for a uniform film.

## The fate of released NO

Removal does not mean loss, because released NO may diffuse back to the silicon. Consider a steady unit source at depth \(z\), with \(C=0\) at the gas surface and the slow drift \(v\) neglected. Let \(p\) be the part that reacts at the interface. Then \(C(0)=p/k_N\), and the constant flux below the source gives \(C(z)=p(1/k_N+z/D_C)\). The outward part is

\[
1-p=\frac{D_CC(z)}{L-z}=p\,\frac{D_C/k_N+z}{L-z}.
\]

Solving for \(p\),

\[
p(z)=\frac{L-z}{L+D_C/k_N}
=\left(1-\frac zL\right)\frac{k_NL}{D_C+k_NL}. \tag{10}
\]

For \(k_NL\ll D_C\) nearly all released NO escapes. For \(k_NL\gg D_C\) the interface absorbs whatever reaches it, and \(p\to1-z/L\).

Equation (10) permits a gridless reference: each newly grown slab keeps its own nitrogen, loses it at the local removal rate, and a fraction \(p\) of the loss enters the slab then forming. In this reference nothing is smoothed by cells.

## Worked example

The parameters are round model values: \(D_X=5\times10^5\) and \(D_C=2\times10^4\) nm\(^2\)/s, \(k_X=10^4\) and \(k_N=2000\) nm/s, \(k_r=50\) nm\(^3\)/s, \(n_f=22\) and \(n_{\rm Si}=50\) nm\(^{-3}\). A nitrogen-free oxide of 2 nm is exposed for 200 s with both surface concentrations at \(2\times10^{-5}\) nm\(^{-3}\). The NO is then switched off for 400 s. The grid has 160 cells and the step is 0.5 s.

**Nitridation.** The film reaches 4.07 nm. The interface has incorporated 6.259 nm\(^{-2}\) of nitrogen and removal has released 0.570, leaving

\[
6.259-0.570\approx5.69\ {\rm nm^{-2}}=5.69\times10^{14}\ {\rm cm^{-2}}.
\]

New film has N/Si of about 0.133. Supply from the gas alone would give \(C(0)=2\times10^{-5}/(1+k_NL/D_C)=1.42\times10^{-5}\) nm\(^{-3}\), hence an incorporation rate of 0.0284 nm\(^{-2}\) s\(^{-1}\). The computed composition implies \(0.133\times22\times0.01007=0.0295\). The difference, about 0.001, is returned NO.

**Reoxidation.** The film grows by 3.28 nm to 7.35 nm, and the total silicon recession is \((22/50)(7.35-2)=2.35\) nm. Removal releases 1.853 nm\(^{-2}\), of which 0.371, or 20%, is incorporated again. The bound dose becomes

\[
5.690-1.853+0.371=4.208\ {\rm nm^{-2}}=4.21\times10^{14}\ {\rm cm^{-2}},
\]

a loss of 26% relative to the dose after nitridation.

The mean logarithmic loss rate is \(\ln(5.690/4.208)/400=7.5\times10^{-4}\) s\(^{-1}\). The gas-side estimate is \(k_rX_g=10^{-3}\) s\(^{-1}\); the 20% return lowers it to \(8.0\times10^{-4}\). The rest comes from the lower oxidant concentration inside the film, which, weighted by the nitrogen content and averaged over the stage, is about 0.94 of the surface value, so that \(0.94\times8.0\times10^{-4}=7.5\times10^{-4}\) s\(^{-1}\).

Film at the interface now has N/Si of 0.004, all supplied by returned NO. In this model, a longer reoxidation therefore buries the nitrogen layer deeper at the price of a further loss of dose, but does not make the interface free of nitrogen while removal continues above it.

## Reading the errors

**Dose.** The slab reference gives 4.208 nm\(^{-2}\) and 7.347 nm, the same digits as the grid. Both are first order in time, and the last digit of the dose is not converged: as the step shrinks, the doses after the two stages tend to 5.692 and 4.209 nm\(^{-2}\). The non-conservative update leaves an imbalance of \(-0.0146\) nm\(^{-2}\). Equation (9) accounts for it. With \(B_M=0\), the first term integrates to \(-(6.259+0.371)/320=-0.021\). The second, estimated with a dose that rises linearly with \(L\) during nitridation and a mean dose of 4.9 nm\(^{-2}\) afterwards, gives about \(+0.006\). Most of it arises during nitridation; the same estimate assigns only about \(-0.003\) nm\(^{-2}\) to reoxidation, or 0.2% of the 1.48 nm\(^{-2}\) that escapes then. That is small here, but the first term grows in proportion to the cell width and the second in proportion to the time step.

**Profile.** Add the absolute differences in nitrogen content between grid and slab reference, cell by cell, and divide by the reference dose. The result is 12.9%, 7.1% and 4.1% for 40, 80 and 160 cells, with the time step halved at each refinement. Each refinement reduces the error by a factor of 1.8 or 1.7, less than the factor of 4 that the second-order transport flux (6) alone would give on a smooth profile. Growth and removal are advanced only to first order in time. This profile has two abrupt edges, where nitridation began and where it ended; their smoothing is the likely cause, though it was not isolated.

The peak shows the same limitation. Film born at the end of nitridation should lie at 3.28 nm, but the computed peak is at 3.51 nm, five cells farther out. The model itself favours the edge. Film born at the start had N/Si near 0.142 and had lost about 17% of it by the end of nitridation, leaving 0.118, against 0.133 in the newest film. During reoxidation this newest layer lies deepest and sees the least oxidant, so it stays the richest. The peak of the model is therefore at the edge, 3.28 nm. Smoothing of the edge shifts the computed maximum outward, and the shift shrinks slowly under refinement, to about 3.41 nm with 320 cells and 3.36 nm with 640. The value 3.51 nm thus carries a grid error of about 0.2 nm.

The dose is much better than the profile because smoothing moves nitrogen over a short distance without destroying it, and both \(X(z)\) and \(p(z)\) vary slowly over that distance.

**Time step.** Without nitrogen, steady diffusion gives \(X(0)=X_g/(1+k_XL/D_X)\). Inserting this in (1) and integrating yields

\[
L^2-L_0^2+\frac{2D_X}{k_X}(L-L_0)=\frac{2D_XX_g}{n_f}t. \tag{11}
\]

A test with \(D_X=2\times10^4\) nm\(^2\)/s, \(X_g=5\times10^{-5}\) nm\(^{-3}\), \(t=400\) s and \(\Delta t=1\) s gives 5.2344 nm against 5.2363 nm from (11). The end-of-step growth rate explains the deficit. For \(\dot L=f(L)\), the leading error obeys \(\dot e=f'e+\tfrac12\Delta t\,f'f\). Setting \(e=fg\) gives \(\dot g=\tfrac12\Delta t\,f'\), and since \(f'=d(\ln f)/dt\),

\[
e=\frac{\Delta t}{2}\,v_{\rm end}\ln\frac{v_{\rm end}}{v_{\rm start}}.
\]

Here the rates are 0.0114 and 0.0063 nm/s, so \(e=-0.0019\) nm, as found.

**Removal and burial.** With \(k_r=0\), the bound dose stays at 6.146 nm\(^{-2}\) through reoxidation, and its centroid moves by 3.264 nm, equal to the new growth within 0.001 nm. The loss in the full calculation is therefore due to removal, and not to the moving boundary.

## Where the model stops

Conservation does not validate the rate laws. The removal constant \(k_r\) in particular was chosen, not measured, and in a real film it depends on the oxidizing species. The 26% loss therefore illustrates the method and does not predict the loss in a given process. That removal releases NO is also an assumption. If the product were N\(_2\), taken as inert, nothing would return to the interface, film grown during reoxidation would be free of nitrogen, and the same parameters would give a loss of about 31.5%; the 20% return and the residual N/Si of 0.004 hold only for an NO product. The growth law is of the linear-parabolic type, and real dry oxides only a few nanometres thick grow faster than that law predicts with thick-film constants, so \(k_X\) too is an effective value. If the oxidant supply vanishes, (1) and (3) give \(B(0)/n_f\to4/5\), far outside the dilute regime in which \(n_f\) may be held constant. Even at 0.13 the change of density is a model error that the ledgers cannot reveal. The slowing of oxidation by interfacial nitrogen is also absent; it could be represented by letting \(k_X\) depend on the nitrogen content there, which leaves the conservation argument intact. Finally, the last cell width is \(7.35/160=0.046\) nm, less than an atomic spacing. Such cells reduce numerical smoothing, but they do not give the continuum profile atomic resolution.

## Computed values

```
D_X = 500000 nm^2/s
D_C = 20000 nm^2/s
k_X = 10000 nm/s
k_N = 2000 nm/s
k_r = 50 nm^3/s
n_f = 22 nm^-3
silicon crystal density = 50 nm^-3
initial thickness = 2 nm
stage 1: 200 s, X_gas 2e-05, C_gas 2e-05 nm^-3
stage 2: 400 s, X_gas 2e-05, C_gas 0 nm^-3
main grid = 160 cells, time step = 0.5 s
stage 1 end: thickness = 4.0680 nm
stage 1 end: silicon recession = 0.9099 nm
stage 1 end: growth rate = 0.010071 nm/s
stage 1 end: bound N = 5.68985 nm^-2 = 5.6898e+14 cm^-2
stage 1 end: dissolved NO = 7.115e-05 nm^-2
stage 1 end: first-cell N/Si = 0.13332
stage 2 end: thickness = 7.3468 nm
stage 2 end: silicon recession = 2.3526 nm
stage 2 end: growth rate = 0.007956 nm/s
stage 2 end: bound N = 4.20796 nm^-2 = 4.2080e+14 cm^-2
stage 2 end: dissolved NO = 2.592e-06 nm^-2
stage 2 end: first-cell N/Si = 0.00422
stage 1: N incorporated = 6.25946 nm^-2
stage 1: N removed from lattice = 0.56962 nm^-2
stage 1: net N uptake from gas = 5.68992 nm^-2
stage 2: N removed from lattice = 1.85257 nm^-2
stage 2: N reincorporated = 0.37069 nm^-2
stage 2: reincorporated share = 20.01 %
stage 2: N escaped to gas = 1.48195 nm^-2
final peak: depth = 3.513 nm, N/Si = 0.09040
thickness grown in stage 2 = 3.2788 nm
N ledger error = 2.1e-11 nm^-2
O ledger error = -1.9e-11 nm^-2
non-conservative N error = -0.01457 nm^-2
slab reference: thickness = 7.3472 nm
slab reference: bound N = 4.20781 nm^-2
profile difference, 40 cells = 12.92 %
profile difference, 80 cells = 7.09 %
profile difference, 160 cells = 4.12 %
final NO return rate, grid = 7.393641e-04 nm^-2 s^-1
final NO return rate, integral = 7.393650e-04 nm^-2 s^-1
pure oxidation test: grid 5.2344, law 5.2363 nm
no removal: centroid shift 3.2637, growth 3.2644 nm
no removal: bound N, stage 1 end = 6.14574 nm^-2
no removal: bound N, stage 2 end = 6.14575 nm^-2
```
